# Why Linearly Polarized Light Injects a Pure Spin Current in GaAs

**Question.** GaAs is nonmagnetic, so its electrons obey time-reversal symmetry. Linearly polarized light above the gap creates electrons whose velocities cancel: no ballistic charge current is injected. Why can the same light send opposite spins in opposite directions, and how fast do they move?

**Answer.**

## The mechanism: pairs of opposite wave vectors

Time reversal turns an electron at $\mathbf k$ with velocity $\mathbf v$ and spin $\boldsymbol\sigma$ (in units of $\hbar/2$) into one at $-\mathbf k$ with $-\mathbf v$ and $-\boldsymbol\sigma$. Linearly polarized light excites both members of such a pair at the same rate. In the sum over the pair, velocity cancels and spin cancels, but the product of velocity and spin has the same sign for both members and adds.

The charge current meant here is the injection current, carried by the band velocities of the photoexcited electrons and holes. The shift current is different: it comes from the displacement of charge during the optical transition. A displacement is even under time reversal, so this argument does not remove it. It must be removed by the choice of polarization.

Time reversal permits the spin current but does not produce it. That requires both broken inversion symmetry and spin-orbit coupling; GaAs has both.

## Excitation rates

Let the field in the crystal be $\mathbf E(t)=E_0\,\mathrm{Re}(\mathbf e\,e^{-i\omega t})$ with $|\mathbf e|=1$. The light is weak, its wave vector is neglected (dipole approximation), and scattering is left out. For electron charge $-e$ the coupling is $e\mathbf A\cdot\mathbf v$, with $\mathbf E=-\partial_t\mathbf A$. Its resonant part is $(eE_0/2i\omega)\,\mathbf e\cdot\mathbf v\,e^{-i\omega t}$. With

$$M_{cv}=\langle c|\mathbf e\cdot\mathbf v|v\rangle,\qquad g=\frac{eE_0}{2\hbar\omega},\qquad \Delta_{cv}=\frac{E_c-E_v}{\hbar}-\omega,$$

first-order perturbation theory gives the amplitude $a_{cv}$ for moving an electron from $v$ to $c$:

$$\dot a_{cv}=-gM_{cv}e^{i\Delta_{cv}t},\qquad a_{cv}=-gM_{cv}e^{i\Delta_{cv}t}\left[\pi\delta(\Delta_{cv})-i\mathcal P\frac1{\Delta_{cv}}\right].$$

The bracket is the limit of $1/(\eta+i\Delta_{cv})$ for slow switching, $\eta\to0^+$.

The two conduction states $c,c'$ at one $\mathbf k$ are nearly degenerate, so their coherence must be kept. The electron density matrix is $\rho_{cc'}=\sum_v a_{cv}a^*_{c'v}$. Differentiating the product and keeping the delta functions gives

$$\dot\rho_{cc'}=\frac{\pi}{\hbar}\left(\frac{eE_0}{2\omega}\right)^2\sum_v M_{cv}M^*_{c'v}\left[\delta(E_c-E_v-\hbar\omega)+\delta(E_{c'}-E_v-\hbar\omega)\right].$$

One factor $\hbar$ came from $\delta(\Delta)=\hbar\,\delta(\hbar\Delta)$. Two terms were dropped. The phase $e^{i(E_c-E_{c'})t/\hbar}$ is spin precession, small during a short pulse. The principal-value terms need both a conduction splitting and an off-diagonal element of $\sum_v M_{cv}M^*_{c'v}$. For linear light each arises from inversion asymmetry, so the product is of second order in it.

Spin is not conserved, so "spin current" needs a definition. I use the electron quantity

$$K^{ab}=\sum_{\mathbf k}\mathrm{Tr}\left[\rho\,\tfrac12\{v^a,\sigma^b\}\right],$$

per volume. With $n$ the electron density, $K^{ab}/n$ is a speed. The hole spin current is not counted.

## What time reversal does to the rates

Let $\Theta$ be the time-reversal operator and write $\bar c=\Theta c$, $\bar v=\Theta v$ for the states at $-\mathbf k$. Because $\Theta$ is antiunitary, $\langle\Theta a|O|\Theta b\rangle=\langle a|\Theta^{-1}O\Theta|b\rangle^*$. It reverses velocity and conjugates numbers, so $\Theta^{-1}(\mathbf e\cdot\mathbf v)\Theta=-\mathbf e^*\cdot\mathbf v$ and

$$M_{\bar c\bar v}(\mathbf e)=-\left[M_{cv}(\mathbf e^*)\right]^*.$$

For linear light $\mathbf e$ can be chosen real. The energies at $\pm\mathbf k$ agree, hence $\dot\rho_{\bar c\bar c'}=\dot\rho_{cc'}^*$. An observable with $\Theta^{-1}O\Theta=\tau O$, $\tau=\pm1$, has $O_{\bar c'\bar c}=\tau O_{c'c}^*$. Therefore

$$\sum_{cc'}\dot\rho_{\bar c\bar c'}O_{\bar c'\bar c}=\tau\sum_{cc'}\dot\rho_{cc'}O_{c'c},$$

where the conjugation has no effect because the sum is real. For $v^a$ and for $\sigma^b$, $\tau=-1$: both totals vanish. For $\frac12\{v^a,\sigma^b\}$, $\tau=+1$: the contributions add. The same argument removes the hole velocity.

For circular light $\mathbf e^*$ is the opposite helicity, so the rates at $\pm\mathbf k$ need not agree. In the band model below, at $\mathbf k=(0.03,0.01,0.02)$ Å$^{-1}$, the heavy-hole rates at $\mathbf k$ and $-\mathbf k$ have ratio 1.000 for light polarized along $z$ and 1.073 for circular light in the $xy$ plane. For the linear case the electron spin is $(0.047,0.012,0.068)$ at $\mathbf k$ and its negative at $-\mathbf k$.

Inversion also maps $\mathbf k$ to $-\mathbf k$ and reverses $\mathbf v$, but it leaves $\boldsymbol\sigma$ unchanged. The products $M_{cv}M^*_{c'v}$ are unchanged, so contributions to $K^{ab}$ cancel in a crystal with an inversion centre.

## The form allowed by the cubic crystal

GaAs has point group $T_d$. To second order in the field, $K^{ab}$ is quadratic in the real vector $\mathbf e$; its first index is polar and its second axial.

Twofold rotations about the cube axes leave $K^{xx}$ unchanged but reverse mixed products such as $e_xe_y$ under at least one rotation. So $K^{xx}=\alpha e_x^2+\beta e_y^2+\gamma'e_z^2$. The mirror $y\leftrightarrow z$ keeps $v^x$ and reverses the axial component $\sigma^x$. This requires $\alpha=-\alpha=0$ and $\gamma'=-\beta$.

For $K^{xy}$ the rotations leave $e_xe_y$, and the mirror $x\leftrightarrow y$ turns $K^{xy}$ into $-K^{yx}$. With threefold rotations supplying the cyclic partners,

$$K^{xx}=\mu_1(e_y^2-e_z^2),\qquad K^{xy}=-K^{yx}=\mu_2e_xe_y,\quad\text{and cyclic}.$$

For light polarized along $z=[001]$,

$$K=\mathrm{diag}(-\mu_1,\mu_1,0).$$

Spins along $+x$ and $-x$ separate along $x$; spins along $\pm y$ separate along $y$ with the opposite sense.

A charge current has one polar index. The twofold rotations allow $J^x\propto e_ye_z$ and cyclic terms. These vanish for $\mathbf e\parallel z$, which removes the shift current too and makes the spin current pure within the dipole approximation. For $\mathbf e\parallel[110]$, $J^z$ is allowed by the crystal: the shift current may flow, while the injection current is still forbidden by time reversal.

Circular light injects no ballistic charge current in bulk GaAs either, but for another reason. Its helicity is an axial vector $\mathbf h$. Rotations permit $\mathbf J=\lambda\mathbf h$, while the mirror $y\leftrightarrow z$ keeps $J^x$ and reverses $h^x$, so $\lambda=0$.

## Where the spin comes from

A 14-band model near $\mathbf k=0$ contains an $s$-like conduction state $S$, valence states $X_i$ and higher conduction states $X'_i$ ($i=x,y,z$), each with two spins. Its couplings linear in $\mathbf k$ are

$$\langle S|H|X_i\rangle=iP_0k_i,\quad \langle S|H|X'_i\rangle=iP_1k_i,\quad \langle X_i|H|X'_j\rangle=iQ\sum_l|\epsilon_{ijl}|k_l.$$

Quadratic terms represent remote bands and set the masses. If $P_1=0$, one can assign parity $+$ to $S$ and $X'$ and $-$ to $X$; each coupling odd in $\mathbf k$ then joins opposite parities, and the model has inversion symmetry. $P_1$ joins equal parities and breaks it.

**Optical amplitude.** Let $E'$ be the mean energy of $X'$ above the valence edge and $E_g$ the gap. To first order in $\mathbf k$, $X_i$ acquires the $X'_j$ amplitude $iQ\sum_l|\epsilon_{ijl}|k_l/E'$. Since $\hbar\mathbf v=\partial H/\partial\mathbf k$, the transition $X'_j\to S$ multiplies this by $iP_1e_j$. Likewise the bra $\langle S|$ acquires $-iP_1k_j/(E'-E_g)$ times $\langle X'_j|$, and $\langle X'_j|\hbar\mathbf e\cdot\mathbf v|X_i\rangle=-iQ\sum_l|\epsilon_{ijl}|e_l$. Both products are negative and have the same form. The amplitude from $X_i$ is therefore $iP_0a_i$, with

$$\mathbf a=\mathbf e+i\mathbf f,\qquad f_i=b\sum_{jl}|\epsilon_{ijl}|e_jk_l,\qquad b=\frac{P_1Q}{P_0}\left(\frac1{E'}+\frac1{E'-E_g}\right).$$

The real vector $\mathbf e$ has become complex: at each $\mathbf k$, linear light acts like slightly elliptical light, and the ellipticity changes sign with $\mathbf k$.

Spin-orbit coupling converts ellipticity into spin. With $(L_l)_{ij}=-i\epsilon_{ijl}$, the operator $\mathbf L\cdot\boldsymbol\sigma$ equals $1$ for $J=3/2$ and $-2$ for $J=1/2$. The projector on $J=1/2$ is thus $\Pi=(1-\mathbf L\cdot\boldsymbol\sigma)/3$, with elements $\Pi_{ij}=(\delta_{ij}+i\epsilon_{ijl}\sigma_l)/3$. Summing over the four $J=3/2$ valence states, treated as equally resonant, gives the electron spin matrix

$$R\propto\sum_{ij}a_i(\delta_{ij}-\Pi_{ij})a_j^*=\tfrac23|\mathbf a|^2-\tfrac13\boldsymbol\sigma\cdot(i\mathbf a\times\mathbf a^*).$$

Hence $\mathbf s=\mathrm{Tr}(\boldsymbol\sigma R)/\mathrm{Tr}R=-\tfrac12\,i\mathbf a\times\mathbf a^*$ for $|\mathbf a|\simeq1$. For circular $\mathbf e=(1,i,0)/\sqrt2$ this gives $s_z=-1/2$, as the full model does 10 meV above the gap. For $\mathbf e\parallel z$, $\mathbf f=b(k_y,k_x,0)$ and $i\mathbf a\times\mathbf a^*=2\mathbf e\times\mathbf f$, so

$$\mathbf s(\mathbf k)=b(k_x,-k_y,0).$$

With $v^x=\hbar k_x/m_e$ and an isotropic average $k_x^2\to k^2/3$,

$$\frac{K^{xx}}n\approx\frac{\hbar bk^2}{3m_e},\qquad K^{yy}=-K^{xx}.$$

This estimate omits the different angular weights of the two hole bands and the heavy-light-hole mixing caused by inversion asymmetry. That mixing is a coupling cubic in $k$ (the chain $X\to X'\to S\to X$) divided by a heavy-light splitting quadratic in $k$, so it is also linear in $k$ and need not be small. The formula for $\mathbf s(\mathbf k)$ therefore does not give the spin from one hole band alone, such as the heavy-hole values quoted above, and the sign and size of $K^{xx}$ must be taken from the full model. The estimate shows one source of the spin, and the energy dependence: spin and velocity both grow as $k$, so in this model their product follows the excess photon energy near the edge.

**Conduction-band splitting.** The same couplings split the conduction band. The third-order chain $S\to X\to X'\to S$ has the factor $(iP_0)(iQ)(-iP_1)=iP_0P_1Q$ and two energy denominators. For the valence block, with spin-orbit splitting $\Delta_0$,

$$\frac{1-\Pi}{E_g}+\frac{\Pi}{E_g+\Delta_0}\;\longrightarrow\; A\delta_{ij}+iB\epsilon_{ijl}\sigma_l,$$

$$A=\frac13\left(\frac2{E_g}+\frac1{E_g+\Delta_0}\right),\qquad B=\frac13\left(\frac1{E_g+\Delta_0}-\frac1{E_g}\right).$$

$A',B'$ are defined likewise for $X'$, with the negative denominators $E_g-E_{X'}$. Put $q_j=\sum_{lm}|\epsilon_{jlm}|k_lk_m$, so $\mathbf q=2(k_yk_z,k_zk_x,k_xk_y)$ and $\mathbf k\times\mathbf q=2\boldsymbol\kappa$, with $\kappa_x=k_x(k_y^2-k_z^2)$ and cyclic.

The $BA'$ term of the chain is $i(iB)A'(\mathbf k\times\mathbf q)\cdot\boldsymbol\sigma=-2BA'\boldsymbol\kappa\cdot\boldsymbol\sigma$ times $P_0P_1Q$. The $AB'$ term has $\mathbf q\times\mathbf k$ instead and gives $+2AB'$. The $AA'$ term is $i$ times a real number. So is the $BB'$ term: it contains $\mathbf u=\boldsymbol\sigma\times\mathbf k$ in a symmetric product, and $\{u_j,u_m\}=2(k^2\delta_{jm}-k_jk_m)$ is a number. Both cancel against the reversed chain, which doubles the other two:

$$H_{\rm spin}=\gamma\,\boldsymbol\kappa\cdot\boldsymbol\sigma,\qquad \gamma=-4P_0P_1Q(BA'-AB').$$

## The number for 750 nm light

Take rough low-temperature GaAs values: $E_g=1.52$ eV, $\Delta_0=0.34$ eV, upper levels at 4.50 and 4.67 eV, $P_0,P_1,Q=10.5,4.8,8.2$ eV Å, $m_e=0.067m_0$, and Luttinger parameters 7.0, 2.1 and 2.9 for the valence masses. The light has photon energy 1.653 eV, is polarized along $[001]$ and travels along $[010]$.

First the splitting:

$$\gamma=-4(10.5)(4.8)(8.2)\left[(-0.0401)(-0.3235)-(0.6178)(-0.0060)\right]\approx-27.6\ \text{eV Å}^3.$$

Diagonalization at small $k$ gives the same value to three figures. On the heavy-hole energy shell the largest conduction splitting is 2.5 meV, well below the 18 meV bandwidth of a 100 fs pulse. The precession phase over 100 fs is at most about $2.53\times0.1/0.658=0.38$ rad, so keeping the coherence is reasonable.

Next the estimate. The upper levels have weighted mean $E'=4.61$ eV, so $b=(4.8\times8.2/10.5)(1/4.61+1/3.09)\approx2.0$ Å. The mean wave vectors are 0.0476 Å$^{-1}$ for heavy-hole and 0.0373 Å$^{-1}$ for light-hole transitions. At the first, $\hbar k/m_e\approx8.2\times10^5$ m/s and $bk\approx0.096$, giving $8.2\times10^5\times0.096/3\approx2.6\times10^4$ m/s. At the second, the factor $k^2$ reduces this to $1.6\times10^4$ m/s. Only the order of magnitude should be trusted: in the full model heavy-hole and light-hole transitions give nearly the same speed, about $1.9\times10^4$ m/s each.

The full model gives

$$\frac{K^{xx}}n=-\frac{K^{yy}}n=1.93\times10^4\ \text{m/s},\qquad K^{zz}=0.$$

Of this, $1.85\times10^4$ m/s comes from opposite spin populations moving with the mean velocity of the conduction pair. The remaining 800 m/s is the sum of two parts of opposite sign: about $-600$ m/s from the spin-dependent velocity within the conduction pair, and about $+1400$ m/s from the part of $\frac12\{v,\sigma\}$ that passes through other bands. A separate sum of coherent pulse amplitudes, with Gaussian width parameter 8 meV, gives $1.91\times10^4$ m/s.

Three changes test the causes. With $P_1=0$ the spin current disappears to rounding error. For polarization along $[110]$, where the crystal would allow a charge current, the injected charge speed is zero to rounding error, and $K^{xx}/n=-9.6\times10^3$ m/s is half the $[001]$ value with opposite sign, as the tensor requires. With an exchange term $(5\ \text{meV})\sigma_x$ added to all bands, time reversal is broken and $[001]$ light injects a charge current along $x$, with an electron-minus-hole speed of a few hundred m/s. The rates above give 540 m/s, but the 10 meV spin splitting is then no longer small compared with the pulse bandwidth, so this number is only rough; sums of pulse amplitudes with width parameters from 4 to 11 meV give 350 to 400 m/s.

For amplitude 0.01 MV/cm and duration 100 fs, the intensity is 0.491 MW/cm$^2$ with refractive index 3.7. The computed absorption coefficient is $1.07\times10^4$ cm$^{-1}$, and

$$n=\frac{(1.07\times10^4)(4.91\times10^5)(10^{-13})}{1.653\times1.602\times10^{-19}}\approx2.0\times10^{15}\ \text{cm}^{-3}.$$

Half the electrons have each spin along $x$, with mean velocities $\pm V$, $V=K^{xx}/n$. Without scattering, each stream carries $enV/2\approx306$ A/cm$^2$, and the charge currents cancel. For a rough relaxation time $\tau=100$ fs, equal to the pulse duration, a constant source and exponential decay multiply the value at the pulse end by $1-e^{-1}=0.63$, which leaves about 190 A/cm$^2$. The final separation of the two spin distributions is $2V\tau\approx3.9$ nm.

At 780, 750 and 700 nm the speeds are 10.5, 19.3 and 32.7 km/s for excess energies of 0.070, 0.133 and 0.251 eV. The growth is close to linear at first and then slower; the estimate explains the first part, and the slowing is not analysed here.

## Beside real GaAs

The parameters and absorption coefficient are of the size usual for GaAs, but Coulomb enhancement of absorption is omitted; the estimated exciton binding energy is 4.6 meV. The speed is nearly proportional to both $P_1$ and $Q$: with the masses held fixed, halving either one roughly halves it. The quoted speed is therefore no more reliable than the product $P_1Q$. Lowering the gap to a room-temperature value of 1.42 eV, with the wavelength and other parameters held fixed, raises the speed to 30 km/s. A spin-orbit coupling of $\pm0.05$ eV between $X$ and $X'$, omitted above, changes the speed by about 11% and the splitting coefficient $\gamma$ by about 28% either way. This coupling also breaks inversion symmetry, so the proportionality to $P_1$ holds only without it, and $\gamma$ does not fix the speed: with $P_0,P_1,Q=9.88,0.41,8.68$ eV Å and a coupling of $-0.17$ eV, $|\gamma|$ is 24.7 eV Å$^3$ but the speed is about 9 km/s. For real GaAs the speed is thus uncertain by about a factor of two. A valence-band term linear in $\mathbf k$ is also omitted; with an assumed size of 3.4 meV Å it changes the speed by 2 to 3% at 750 nm but by about 16% at 20 meV above the gap, so the linear growth need not hold close to the edge. Scattering is the assumption that real samples break most directly: it limits the separation to nanometres for the assumed $\tau$.

The photon wave vector is 6.5% of the heavy-hole-transition wave vector, so the pairing of $\mathbf k$ with $-\mathbf k$ is not perfect. If the excitation rate did not depend on direction, sharing the photon momentum between an electron and a heavy hole would give both a drift $\hbar q/(m_e+m_{hh})\approx8.6$ km/s along $[010]$, or about 23 km/s for an electron and a light hole, and their charge currents would cancel. But the rate depends on the direction of the hole wave vector, which the photon momentum shifts. This changes the electron and hole velocities by amounts of the same order, so a net charge current along $[010]$ remains even before scattering; in the band model the electron and hole speeds differ by 3 to 4 km/s, depending on the operator ordering chosen for the remote-band terms. The drift is comparable with the spin-current speed, but perpendicular to the $x$ current quoted here. Purity is thus a statement about the dipole response, not about every current a real light pulse can cause.

## Computed values

```
gap, spin-orbit splitting: 1.52, 0.34 eV
upper levels: 4.50, 4.67 eV
P0, P1, Q: 10.5, 4.8, 8.2 eV angstrom
Luttinger parameters: 7.0, 2.1, 2.9
electron mass, heavy-hole mass [001]: 0.0670, 0.351 m0
A, B: 0.6178, -0.0401 1/eV
A', B': -0.3235, -0.0060 1/eV
gamma from formula: -27.60 eV angstrom^3
gamma from diagonalization: -27.58 eV angstrom^3
test k: [0.03 0.01 0.02] 1/angstrom
linear light, rate(k)/rate(-k): 1.000000
linear light, spin at k (hbar/2): [0.0474 0.0122 0.0684]
linear light, spin at -k (hbar/2): [-0.0474 -0.0122 -0.0684]
circular light, rate(k)/rate(-k): 1.0726
wavelength, photon energy: 750 nm, 1.6531 eV
mean k, heavy-hole transitions: 0.0476 1/angstrom
mean k, light-hole transitions: 0.0373 1/angstrom
largest charge speed, E||[001]: 3.0e-10 m/s
largest charge speed, E||[110]: 2.9e-10 m/s
largest net spin: 5.1e-16 hbar/2
Kxx/n, Kyy/n, Kzz/n: 19267, -19267, 0 m/s
Kxx/n from opposite spin populations: 18474 m/s
Kxx/n from spin-dependent velocity: 793 m/s
Kxx/n from pulse amplitudes: 19141 m/s
Kxx/n on finer angular grid: 19267 m/s
E||[110]: Kxx/n, Kxy/n, Kyx/n: -9634, 5807, -5805 m/s
P1 = 0, largest K/n: 3.5e-10 m/s
exchange energy 5 meV along x, charge speed x: 544 m/s
near-edge circular light, electron spin z: -0.500 hbar/2
near-edge circular light, largest charge speed: 2.0e-09 m/s
field amplitude: 0.010 MV/cm
duration, relaxation time: 100, 100 fs
refractive index, static permittivity: 3.7, 12.9
intensity in crystal: 0.491 MW/cm2
absorption coefficient: 10687 1/cm
electron density after pulse: 1.98e+15 1/cm3
each opposite current, no scattering: 305.8 A/cm2
separation of opposite spins: 3.85 nm
Kxx/n at 780 nm, 700 nm: 10518, 32675 m/s
Kxx/n, interband spin-orbit +0.05 eV: 17139 m/s
Kxx/n, interband spin-orbit -0.05 eV: 21391 m/s
Kxx/n, room-temperature gap 1.42 eV: 30121 m/s
largest conduction spin splitting: 2.43 meV
pulse bandwidth (FWHM): 18.2 meV
exciton binding estimate: 4.6 meV
optical coupling energy: 0.37 meV
state filling estimate: 0.0025
photon/electron wave vector: 0.065
photon-drag speed estimate along [010]: 8583 m/s
```
